# Rashba Spin-Subband Imbalance and Beating in Shubnikov-de Haas Oscillations: verification in Python

```python
"""
Result under test: a two-dimensional electron gas with linear Rashba coupling
    H = hbar^2 k^2 / 2m + alpha (sigma_x k_y - sigma_y k_x)
has the spin-subband density imbalance
    dn = (ka / pi) sqrt(2 pi n - ka^2),   ka = m alpha / hbar^2,
its Shubnikov-de Haas frequencies are f = (h/e) n_branch, and beat nodes obey
    (df/B)^2 + (1 - g m / 2 m0)^2 = (j + 1/2)^2,   df = (h/e) dn.
Symbols: n total density, alpha coupling, m mass in units of m0, g g-factor,
B magnetic field, "outer"/"inner" the larger/smaller Fermi contour.
Internal units: eV, nm, tesla, kelvin.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ai_zeros

HB2 = const.hbar**2 / (const.m_e * const.e) * 1e18      # hbar^2/m0, eV nm^2
FLUX = const.h / const.e * 1e18                         # h/e, T nm^2
KB = const.k / const.e                                  # eV/K
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)


def cyclotron(field, mass):
    """Cyclotron energy in eV."""
    return HB2 / mass * 2 * np.pi * field / FLUX


def imbalance(n, ka):
    """Derived density imbalance."""
    return ka / np.pi * np.sqrt(2 * np.pi * n - ka**2)


def branch_energy(k, angle, alpha, mass, branch):
    """Eigenvalue of the 2x2 Hamiltonian; branch 0 lower, 1 upper."""
    kx, ky = k * np.cos(angle), k * np.sin(angle)
    ham = HB2 * k**2 / (2 * mass) * np.eye(2) + alpha * (SX * ky - SY * kx)
    return np.linalg.eigvalsh(ham)[branch]


def contour_density(fermi, alpha, mass, branch):
    """States per area inside a Fermi contour, from its numerical area."""
    start = mass * alpha / HB2 if branch == 0 else 0.0
    angles = 0.3 + 2 * np.pi * np.arange(5) / 5
    radii = [brentq(lambda k: branch_energy(k, a, alpha, mass, branch) - fermi,
                    start, 5.0, xtol=1e-15, rtol=1e-14) for a in angles]
    area = np.pi * np.mean(np.square(radii))
    return area / (2 * np.pi)**2


def solve_gas(n, alpha, mass):
    """Fermi energy, outer and inner density at given total density."""
    def excess(e):
        return sum(contour_density(e, alpha, mass, b) for b in (0, 1)) - n
    fermi = brentq(excess, 1e-9, 2 * HB2 * np.pi * n / mass,
                   xtol=1e-15, rtol=1e-13)
    return (fermi, contour_density(fermi, alpha, mass, 0),
            contour_density(fermi, alpha, mass, 1))


def level_formula(index, kappa, half_gap, sign):
    """Derived Landau level in units of the cyclotron energy."""
    return index + sign * np.sqrt(half_gap**2 + 2 * index * kappa**2)


def broadened_dos(fermi, field, alpha, mass, g, width, nmax):
    """Explicit sum over Lorentzian levels, in states per cyclotron energy."""
    wc = cyclotron(field, mass)
    kappa = mass * alpha / HB2 * np.sqrt(FLUX / (2 * np.pi * field))
    half_gap = (1 - g * mass / 2) / 2
    idx = np.arange(1, nmax)
    levels = np.concatenate(([half_gap],
                             level_formula(idx, kappa, half_gap, 1),
                             level_formula(idx, kappa, half_gap, -1)))
    w = width / wc
    return np.sum(w / np.pi / ((fermi / wc - levels)**2 + w**2))


# ---------- example parameters (rough values, GaN channel regime) ----------
n_tot = 0.1            # nm^-2
mass = 0.2
alpha = 6e-4           # eV nm
g_factor = 2.0
mob_q = 1.0            # quantum mobility, m^2/Vs, assumed
temp = 0.5             # K
ka = mass * alpha / HB2

# ---------- density imbalance against numerical Fermi contours ----------
fermi, n_out, n_in = solve_gas(n_tot, alpha, mass)
dn = imbalance(n_tot, ka)
assert abs((n_out - n_in) / dn - 1) < 1e-7
assert abs(fermi / (HB2 * (np.pi * n_tot - ka**2) / mass) - 1) < 1e-9
alpha_strong = 0.15    # eV nm, where the weak-coupling form must fail
_, s_out, s_in = solve_gas(n_tot, alpha_strong, mass)
ka_s = mass * alpha_strong / HB2
assert abs((s_out - s_in) / imbalance(n_tot, ka_s) - 1) < 1e-8
weak_error = ka_s * np.sqrt(2 * n_tot / np.pi) / (s_out - s_in) - 1
assert weak_error > 0.02
for no, ni, a in ((n_out, n_in, alpha), (s_out, s_in, alpha_strong)):
    back = HB2 / mass * np.sqrt(np.pi) * (np.sqrt(no) - np.sqrt(ni))
    assert abs(back / a - 1) < 1e-7

# the upper branch empties when the Fermi energy reaches zero
n_onset = contour_density(0.0, alpha_strong, mass, 0)
assert abs(n_onset / (ka_s**2 / np.pi) - 1) < 1e-8
assert abs(imbalance(n_onset, ka_s) / n_onset - 1) < 1e-7

# both contours have the same speed
k_out, k_in = np.sqrt(4 * np.pi * s_out), np.sqrt(4 * np.pi * s_in)
step = 1e-5
slopes = [(branch_energy(k + step, 0.4, alpha_strong, mass, b)
           - branch_energy(k - step, 0.4, alpha_strong, mass, b)) / (2 * step)
          for k, b in ((k_out, 0), (k_in, 1))]
q_s = np.sqrt(2 * np.pi * n_tot - ka_s**2)
assert np.allclose(slopes, HB2 * q_s / mass, rtol=1e-7)

# ---------- Landau levels against a real-space grid Hamiltonian ----------
h = 0.2
x = h * np.arange(-70, 71)
diff = np.subtract.outer(np.arange(x.size), np.arange(x.size))
safe = np.where(diff == 0, 1, diff)
parity = np.where(diff % 2 == 0, 1.0, -1.0)
kx_op = -1j * np.where(diff == 0, 0, parity / (h * safe))
kx_sq = np.where(diff == 0, np.pi**2 / (3 * h**2),
                 2 * parity / (h * safe)**2)
ky_op = np.diag(x)
level_error = 0.0
for zeeman in (0.2, -0.5):                  # zeeman stands for g m / 2 m0
    kappa = 0.7
    ham = (np.kron(np.eye(2), (kx_sq + ky_op @ ky_op) / 2)
           + kappa * (np.kron(SX, ky_op) - np.kron(SY, kx_op))
           + zeeman / 2 * np.kron(SZ, np.eye(x.size)))
    grid_levels = np.linalg.eigvalsh(ham)[:40]
    half_gap = (1 - zeeman) / 2
    idx = np.arange(1, 120)
    derived = np.sort(np.concatenate(
        ([half_gap], level_formula(idx, kappa, half_gap, 1),
         level_formula(idx, kappa, half_gap, -1))))[:40]
    level_error = max(level_error, np.max(np.abs(grid_levels - derived)))
assert level_error < 1e-6

# ---------- continuous level indices against contour areas ----------
f_out, f_in = FLUX * n_out, FLUX * n_in
f_sum, df = f_out + f_in, f_out - f_in
offset = 1 - g_factor * mass / 2
for field in (0.5, 1.3, 6.0):
    eps = fermi / cyclotron(field, mass)
    kappa = ka * np.sqrt(FLUX / (2 * np.pi * field))
    upper = brentq(lambda v: level_formula(v, kappa, offset / 2, 1) - eps,
                   0, eps, xtol=1e-12)
    lower = brentq(lambda v: level_formula(v, kappa, offset / 2, -1) - eps,
                   eps, 4 * eps + 10, xtol=1e-12)
    assert abs(lower + upper - f_sum / field) < 1e-6
    assert abs(lower - upper - np.hypot(df / field, offset)) < 1e-6

# ---------- beat nodes from the explicit sum over broadened levels ----------
width = cyclotron(1.0, mass) / (2 * mob_q)          # hbar / 2 tau_q
period = 2 / f_sum
du = period / 16
inv_b = np.arange(0.05, 2.25, du)
signal = np.array([broadened_dos(fermi, 1 / u, alpha, mass, g_factor,
                                 width, 1200) for u in inv_b])
taps = np.arange(-192, 193)
kernel = np.exp(-0.5 * (taps / 32.0)**2)
kernel /= kernel.sum()
envelope = np.convolve(signal * np.exp(-1j * np.pi * f_sum * inv_b),
                       kernel, mode="valid").real
centre = inv_b[192:-192]
cross = np.where(envelope[:-1] * envelope[1:] < 0)[0]
nodes_u = centre[cross] - envelope[cross] * du / (
    envelope[cross + 1] - envelope[cross])
assert nodes_u.size == 3                            # and none at higher field
order = np.array([1.5, 2.5, 3.5])
nodes_pred = df / np.sqrt(order**2 - offset**2)
nodes_num = 1 / nodes_u
assert np.max(np.abs(nodes_num / nodes_pred - 1)) < 3e-3
nodes_naive = df / order
assert np.min(np.abs(nodes_num / nodes_naive - 1)) > 0.02

slope, neg_icept = np.polyfit(nodes_u**2, order**2, 1)
df_fit = np.sqrt(slope)
assert abs(df_fit / df - 1) < 5e-3 and abs(neg_icept - offset**2) < 0.02
df_naive = np.polyfit(nodes_u, order, 1)[0]


def alpha_from_frequencies(total, split):
    """Coupling from the sum and difference of the two frequencies."""
    no, ni = (total + split) / (2 * FLUX), (total - split) / (2 * FLUX)
    return HB2 / mass * np.sqrt(np.pi) * (np.sqrt(no) - np.sqrt(ni))


alpha_fit = alpha_from_frequencies(f_sum, df_fit)
alpha_naive = alpha_from_frequencies(f_sum, df_naive)
assert abs(alpha_fit / alpha - 1) < 5e-3
assert abs(alpha_naive / alpha - 1) > 0.02

# ---------- two Fourier peaks in a model with stronger coupling ----------
m2, n2, a2 = 0.05, 0.01, 0.01
e2, n2_out, n2_in = solve_gas(n2, a2, m2)
u2 = np.arange(2.0, 8.0, 0.004)
dos2 = np.array([broadened_dos(e2, 1 / u, a2, m2, 0.0,
                               0.1 * cyclotron(1 / u, m2), 500) for u in u2])
dos2 = (dos2 - dos2.mean()) * np.hanning(u2.size)
mid = FLUX * n2 / 2
freqs = np.arange(mid - 3, mid + 3, 0.005)
power = np.abs(np.exp(-2j * np.pi * np.outer(freqs, u2)) @ dos2)
low, high = freqs < mid, freqs >= mid
peak_in = freqs[low][np.argmax(power[low])]
peak_out = freqs[high][np.argmax(power[high])]
assert abs(peak_in - FLUX * n2_in) < 0.02
assert abs(peak_out - FLUX * n2_out) < 0.02

# ---------- visibility factors at the first node ----------
b1 = nodes_pred[0]
wc1 = cyclotron(b1, mass)
dingle = np.exp(-np.pi / (mob_q * nodes_pred))
w1 = width / wc1
lorentz = 2 * quad(lambda e: w1 / np.pi / (e**2 + w1**2), 0, np.inf,
                   weight="cos", wvar=2 * np.pi)[0]
assert abs(lorentz - dingle[0]) < 1e-6
xt = 2 * np.pi**2 * KB * temp / wc1
thermal = xt / np.sinh(xt)
direct = quad(lambda y: np.cos(xt / np.pi * y) / (4 * np.cosh(y / 2)**2),
              -60, 60, limit=300)[0]
assert abs(direct - thermal) < 1e-7
spread = 1e-3                                       # relative rms density
sig_f = spread * f_sum / 2
inhom = np.exp(-2 * np.pi**2 * (sig_f / b1)**2)
direct = quad(lambda s: np.exp(-s**2 / 2) / np.sqrt(2 * np.pi)
              * np.cos(2 * np.pi * s * sig_f / b1), -10, 10)[0]
assert abs(direct - inhom) < 1e-8
mob_low = 0.3
dingle_low = np.exp(-np.pi / (mob_low * b1))

# two spin-degenerate regions that imitate the same beat frequency
f_regions = [FLUX * solve_gas(n_tot + s * dn, 0.0, mass)[1] for s in (1, -1)]
assert abs((f_regions[0] - f_regions[1]) / df - 1) < 1e-6

# ---------- size of neglected effects ----------
kf = np.sqrt(2 * np.pi * n_tot)
cubic = 3e-4                                        # eV nm^3, rough


def cubic_radius(sign):
    """Fermi radius when a cubic spin splitting opposes the linear one."""
    return brentq(lambda k: HB2 * k**2 / (2 * mass)
                  + sign * (alpha * k - cubic * k**3) - fermi,
                  0.1, 2.0, xtol=1e-14)


alpha_cubic = HB2 / mass * (cubic_radius(-1) - cubic_radius(1)) / 2
assert abs(alpha_cubic - (alpha - cubic * kf**2)) < 1e-3 * alpha

gap = 3.4                                           # eV, rough


def kane_energy(k):
    """Nonparabolic band with E (1 + E/gap) = hbar^2 k^2 / 2m."""
    return gap / 2 * (np.sqrt(1 + 2 * HB2 * k**2 / (mass * gap)) - 1)


kane_slope = (kane_energy(kf + 1e-5) - kane_energy(kf - 1e-5)) / 2e-5
mass_rise = HB2 * kf / kane_slope / mass - 1
eps_r = 10.0                                        # rough
well_field = const.e * n_tot * 1e18 / (2 * eps_r * const.epsilon_0)   # V/m; held uniform, which overstates the spacing
airy = -ai_zeros(2)[0]
spacing = (airy[1] - airy[0]) * (
    HB2 / (2 * mass) * (well_field * 1e-9)**2)**(1 / 3)
x_room = 2 * np.pi**2 * KB * 300 / cyclotron(10.0, mass)
log_room = np.log10(x_room / np.sinh(x_room))

# ---------- printed numbers ----------
CM = 1e14                                           # nm^-2 to cm^-2
print(f"density n (rough input)          {n_tot*CM:.3e} cm^-2")
print(f"mass (rough input)               {mass:.2f} m0")
print(f"alpha (rough input)              {alpha*1e3:.3f} meV nm")
print(f"g-factor (rough input)           {g_factor:.1f}")
print(f"quantum mobility (assumed)       {mob_q*1e4:.0f} cm2/Vs")
print(f"temperature (input)              {temp:.2f} K")
print(f"Rashba wavenumber ka             {ka:.5e} nm^-1")
print(f"k_F without coupling             {kf:.5f} nm^-1")
print(f"Fermi energy                     {fermi*1e3:.2f} meV")
print(f"spin splitting 2 alpha k_F       {2*alpha*kf*1e3:.4f} meV")
print(f"outer density                    {n_out*CM:.5e} cm^-2")
print(f"inner density                    {n_in*CM:.5e} cm^-2")
print(f"imbalance dn, formula            {dn*CM:.5e} cm^-2")
print(f"imbalance dn, contours           {(n_out-n_in)*CM:.5e} cm^-2")
print(f"dn/n                             {100*dn/n_tot:.4f} %")
print(f"density where inner branch ends  {ka**2/np.pi*CM:.3e} cm^-2")
print(f"strong test coupling             {alpha_strong*1e3:.0f} meV nm")
print(f"weak-form error at that coupling {100*weak_error:.2f} %")
print(f"outer frequency                  {f_out:.4f} T")
print(f"inner frequency                  {f_in:.4f} T")
print(f"frequency sum                    {f_sum:.4f} T")
print(f"frequency difference df          {df:.4f} T")
print(f"1 - g m/2m0                      {offset:.3f}")
print(f"largest grid-level error         {level_error:.1e} hbar*omega_c")
for j in range(3):
    print(f"node j={j+1}: sum, law, usual rule   {nodes_num[j]:.4f}"
          f" {nodes_pred[j]:.4f} {nodes_naive[j]:.4f} T")
print(f"df from node plot                {df_fit:.4f} T")
print(f"intercept (1-gm/2m0)^2 from plot {neg_icept:.4f}")
print(f"alpha from node plot             {alpha_fit*1e3:.4f} meV nm")
print(f"df from equal-spacing rule       {df_naive:.4f} T")
print(f"alpha from equal-spacing rule    {alpha_naive*1e3:.4f} meV nm")
print(f"Fourier model: m, n              {m2:.2f} m0, {n2*CM:.1e} cm^-2")
print(f"Fourier model: alpha, g          {a2*1e3:.1f} meV nm, 0")
print(f"Fourier peaks                    {peak_in:.3f} {peak_out:.3f} T")
print(f"h n/e for these branches         {FLUX*n2_in:.3f}"
      f" {FLUX*n2_out:.3f} T")
print(f"cyclotron energy at node 1       {wc1*1e3:.4f} meV")
print(f"broadening factor, nodes 1,2,3   {dingle[0]:.4f}"
      f" {dingle[1]:.5f} {dingle[2]:.5f}")
print(f"same, node 1, {mob_low*1e4:.0f} cm2/Vs        {dingle_low:.2e}")
print(f"thermal factor at node 1         {thermal:.4f}")
print(f"factor for {100*spread:.1f} % rms density    {inhom:.4f}")
print(f"density step imitating the beat  {200*dn/n_tot:.4f} %")
print(f"cubic coefficient (rough input)  {cubic*1e3:.2f} meV nm^3")
print(f"apparent alpha with cubic term   {alpha_cubic*1e3:.4f} meV nm")
print(f"band gap (rough input)           {gap:.1f} eV")
print(f"Kane mass rise at k_F, flat well {100*mass_rise:.2f} %")
print(f"relative permittivity (rough)    {eps_r:.1f}")
print(f"mean well field                  {well_field*1e-8:.3f} MV/cm")
print(f"subband gap, triangular estimate {spacing*1e3:.1f} meV")
print(f"k_B T at 300 K                   {KB*300*1e3:.2f} meV")
print(f"log10 thermal factor, 300 K 10 T {log_room:.1f}")
print("finished without a failed check")
```

Printed output:

```
density n (rough input)          1.000e+13 cm^-2
mass (rough input)               0.20 m0
alpha (rough input)              0.600 meV nm
g-factor (rough input)           2.0
quantum mobility (assumed)       10000 cm2/Vs
temperature (input)              0.50 K
Rashba wavenumber ka             1.57481e-03 nm^-1
k_F without coupling             0.79267 nm^-1
Fermi energy                     119.69 meV
spin splitting 2 alpha k_F       0.9512 meV
outer density                    5.01987e+12 cm^-2
inner density                    4.98013e+12 cm^-2
imbalance dn, formula            3.97345e+10 cm^-2
imbalance dn, contours           3.97345e+10 cm^-2
dn/n                             0.3973 %
density where inner branch ends  7.894e+07 cm^-2
strong test coupling             150 meV nm
weak-form error at that coupling 15.22 %
outer frequency                  207.6050 T
inner frequency                  205.9617 T
frequency sum                    413.5668 T
frequency difference df          1.6433 T
1 - g m/2m0                      0.800
largest grid-level error         2.3e-13 hbar*omega_c
node j=1: sum, law, usual rule   1.2946 1.2951 1.0955 T
node j=2: sum, law, usual rule   0.6937 0.6938 0.6573 T
node j=3: sum, law, usual rule   0.4822 0.4823 0.4695 T
df from node plot                1.6431 T
intercept (1-gm/2m0)^2 from plot 0.6391
alpha from node plot             0.5999 meV nm
df from equal-spacing rule       1.5364 T
alpha from equal-spacing rule    0.5610 meV nm
Fourier model: m, n              0.05 m0, 1.0e+12 cm^-2
Fourier model: alpha, g          10.0 meV nm, 0
Fourier peaks                    19.603 21.753 T
h n/e for these branches         19.596 21.761 T
cyclotron energy at node 1       0.7496 meV
broadening factor, nodes 1,2,3   0.0884 0.01080 0.00148
same, node 1, 3000 cm2/Vs        3.08e-04
thermal factor at node 1         0.8138
factor for 0.1 % rms density    0.6046
density step imitating the beat  0.7947 %
cubic coefficient (rough input)  0.30 meV nm^3
apparent alpha with cubic term   0.4115 meV nm
band gap (rough input)           3.4 eV
Kane mass rise at k_F, flat well 6.81 %
relative permittivity (rough)    10.0
mean well field                  0.905 MV/cm
subband gap, triangular estimate 202.9 meV
k_B T at 300 K                   25.85 meV
log10 thermal factor, 300 K 10 T -36.0
finished without a failed check
```
